# Exciton–exciton annihilation on a nanotube: comments in the margin

**Setting and conventions.** Excitons of one kind move by diffusion, each with coefficient $D$, along a semiconducting carbon nanotube that is long, uniform and free of quenching sites. The density $n$ counts excitons per unit length. An exciton decays alone at rate $k$. Two excitons react as soon as their separation falls to $R$; one of them is lost, and the other returns at once to the mobile state. Time starts after a short pulse, when pairs closer than $R$ have already reacted; $n_0$ is the density then left, placed at random.

## Comment 1: "The rate equation is readily integrated"

$$\frac{dn}{dt}=-kn-\gamma n^2$$

The step is to divide by $-n^2$, which makes the equation linear in $1/n$:

$$\frac{d}{dt}\frac1n=k\,\frac1n+\gamma .$$

Multiplying by $e^{-kt}$ and integrating from 0 to $t$ gives

$$\frac{e^{-kt}}{n(t)}=\frac1{n_0}+\int_0^t\gamma(s)\,e^{-ks}\,ds. \tag{1}$$

For constant $\gamma$ the integral is $\gamma(1-e^{-kt})/k$, so

$$n(t)=\frac{n_0e^{-kt}}{1+(\gamma n_0/k)(1-e^{-kt})}.$$

Equation (1) also holds when $\gamma$ depends on time, and the nanotube needs that freedom.

## Comment 2: "The pair distribution obeys a diffusion equation"

Let $\rho(x,t)$ be the density of ordered pairs at separation $x$. Both partners move, so the separation diffuses with $2D$. Either partner may decay, or may be lost to a third exciton. Smoluchowski's closure takes this last loss to be the mean one, $\gamma n$ per exciton:

$$\frac{\partial\rho}{\partial t}=2D\frac{\partial^2\rho}{\partial x^2}-2k\rho-2\gamma n\rho .$$

The square $n^2$ has the same two relative losses, $2k$ and $2\gamma n$. They cancel in the ratio $g=\rho/n^2$, which obeys plain diffusion with $g=1$ at the start and far away, and $g=0$ at contact. This is why $k$ does not appear in $\gamma$. On the side $x>R$,

$$g=\operatorname{erf}\frac{x-R}{\sqrt{8Dt}},\qquad \left.\frac{\partial g}{\partial x}\right|_{R}=\frac1{\sqrt{2\pi Dt}} .$$

## Comment 3: "Hence the annihilation coefficient"

Three factors of two meet here. The relative diffusion coefficient is $2D$; partners arrive from two sides; and a factor $\tfrac12$ prevents each pair from being counted twice. With one exciton lost per event,

$$\gamma(t)=\tfrac12\cdot2\cdot2D\cdot\frac1{\sqrt{2\pi Dt}}=\sqrt{\frac{2D}{\pi t}} .$$

In three dimensions the same premises give $g=1-(R/r)\operatorname{erfc}[(r-R)/\sqrt{8Dt}]$. Half the inward flux through the sphere of radius $R$ is

$$\gamma_{3}(t)=4\pi DR\left[1+\frac{R}{\sqrt{2\pi Dt}}\right].$$

This coefficient tends to a constant, whereas the one on the tube falls as $t^{-1/2}$ towards zero. If both excitons vanished in each event, either coefficient would double.

## Comment 4: the integral for the tube

Putting $\gamma(t)$ into (1), with $s=u^2$, yields an error function:

$$n(t)=\frac{n_0e^{-kt}}{1+X},\qquad X=n_0\sqrt{\frac{2D}{k}}\;\operatorname{erf}\sqrt{kt}. \tag{2}$$

The length $\sqrt{2D/k}$ is the root-mean-square displacement of a freely diffusing exciton after the time $1/k$. The number $X$ measures annihilation: without it, $1+X$ would be 1.

For $k\to0$, equation (2) becomes $1/n=1/n_0+\sqrt{8Dt/\pi}$. A constant $\gamma$ would give $1/n=1/n_0+\gamma t$. Waiting four times as long therefore doubles the growth of $1/n$ on the tube, but quadruples it at constant $\gamma$.

## Comment 5: a question of response

**Question.** A model nanotube has an assumed $D$ of 1 cm²/s and an assumed lifetime $1/k$ of 50 ps. The pulse leaves 20 excitons per 1000 nm, and the density is read at $t$ = 25 ps. How does the reading change if, one at a time,

- (a) $n_0$ is doubled,
- (b) $D$ is made four times as large,
- (c) $k$ is doubled,
- (d) $R$ is doubled at fixed $n_0$,
- (e) both excitons are lost in each event?

For the starting case $\sqrt{2D/k}$ is 100 nm and $X$ is 1.37, which exceeds 1.

### First by reasoning

**(a) Up, but by less than a third.** More excitons also meet more often. Doubling $n_0$ doubles $X$, so the reading changes by the factor $2(1+X)/(1+2X)$. This factor falls as $X$ grows and equals $4/3$ at $X=1$.

**(b) Down, to between one half and two thirds.** Faster motion brings partners together sooner. Since $X\propto\sqrt D$, a fourfold $D$ doubles $X$, and the factor is $(1+X)/(1+2X)$. It equals $2/3$ at $X=1$ and tends to $1/2$ for large $X$.

**(c) Down, but by less than the decay factor alone suggests.** Two effects compete: excitons die sooner, and the thinner population annihilates less. Equation (1) settles the sign when it is written as

$$\frac1{n(t)}=\frac{e^{kt}}{n_0}+\sqrt{\frac{2D}{\pi}}\int_0^t\frac{e^{k(t-s)}}{\sqrt s}\,ds .$$

Both terms grow with $k$, so $n$ falls. Doubling $k$ multiplies the first term by $e^{kt}$ and the integrand by $e^{k(t-s)}$, which is smaller than $e^{kt}$ for $s>0$. The reading thus keeps more than the fraction $e^{-kt}$, here 0.607.

**(d) No change.** On a line, moving the absorbing point from $R$ to $2R$ shifts the profile $g$ without altering its slope at contact. In three dimensions the absorbing sphere would grow, and the two terms of $\gamma_3$ would rise by factors of 2 and 4.

**(e) Down, by the same factor as in (b).** The coefficient $\gamma$ doubles, and so does $X$.

### Then by calculation

Equation (2), evaluated with the changed parameter, gives:

| Change | Excitons per segment at the reading | Ratio to starting case |
|---|---|---|
| none | 5.13 | 1 |
| (a) $n_0$ doubled | 6.50 | 1.27 |
| (b) $D$ fourfold | 3.25 | 0.634 |
| (c) $k$ doubled | 3.36 | 0.655 |
| (d) $R$ doubled | 5.13 | 1 |
| (e) both lost | 3.25 | 0.634 |

The segment is the stated length of 1000 nm. Every ratio lies within its predicted bounds.

## Comment 6: what the responses teach

**Strong pumping meets a ceiling.** For $n_0\to\infty$ at fixed $t>0$, equation (2) tends to

$$n(t)\to\frac{e^{-kt}}{\sqrt{2D/k}\,\operatorname{erf}\sqrt{kt}} .$$

In the model tube this is 8.88 excitons per segment. Within the model, no pulse can raise the reading above it.

**Cases (b) and (e) share a whole decay curve.** If $\nu$ excitons are lost per event, then $\gamma=\nu\sqrt{2D/(\pi t)}$, and (2) contains $\nu$ and $D$ through the product $\nu\sqrt D$. A density curve $n(t)$ with known $n_0$ and $k$ therefore fixes this product. To extract $D$ from it, one must first state how many excitons an encounter removes; taking $\nu=2$ instead of $\nu=1$ lowers the inferred $D$ by a factor of four.